# Why a converged Davidson calculation can miss the ground state: test program

```python
"""Which roots can a block Davidson solver reach from a given start block?

Result under test: if a symmetry commutes with the CI matrix H AND with the
diagonal D of the preconditioner, a start block inside one symmetry sector
stays there in exact arithmetic, and the solver then returns the lowest roots
of that sector only. At very tight thresholds rounding can let other roots in.
Spatial parity and the exchange of alpha and beta spins commute with diag(H);
total spin S^2 does not, so a singlet start can acquire quintet parts.
A small admixture of a missing symmetry can grow through the corrections.

H: CI matrix in eV without the constant core energy; D: its diagonal
S2: matrix of total spin squared; flip: exchange of alpha and beta strings
Model: CH2, STO-3G, carbon 1s frozen, 6 electrons in 6 orbitals, Ms = 0.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, mcscf, ao2mo
from pyscf.fci import cistring, direct_spin1, spin_op

EV = physical_constants["Hartree energy in eV"][0]
bond, angle = 1.10, 120.0
half = np.radians(angle / 2)
y, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["C", (0, 0, 0)], ["H", (0, y, z)], ["H", (0, -y, z)]],
            basis="sto-3g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged

# Active-space integrals and explicit matrices, one column at a time
norb, nelec = 6, (3, 3)
cas = mcscf.CASCI(mf, norb, 6)
h1, e_core = cas.get_h1eff()
eri = ao2mo.restore(1, cas.get_h2eff(), norb)
h2 = direct_spin1.absorb_h1e(h1, eri, norb, nelec, 0.5)
strings = [int(s) for s in cistring.make_strings(range(norb), 3)]
ns = len(strings)
ndet = ns * ns
unit = np.eye(ndet)
H = np.zeros((ndet, ndet))
S2 = np.zeros((ndet, ndet))
for i in range(ndet):
    c = unit[i].reshape(ns, ns).copy()
    H[:, i] = direct_spin1.contract_2e(h2, c, norb, nelec).ravel() * EV
    S2[:, i] = spin_op.contract_ss(c, norb, nelec).ravel()
assert np.allclose(H, H.T, atol=1e-9)
H = (H + H.T) / 2
S2 = (S2 + S2.T) / 2
D = np.diag(H).copy()

# Reflection parities of the orbitals, from the atomic functions
# order: C 1s, 2s, 2px, 2py, 2pz, then the two H 1s functions
overlap = mol.intor("int1e_ovlp")
reflect_x = np.diag([1., 1., -1., 1., 1., 1., 1.])
reflect_y = np.diag([1., 1., 1., -1., 1., 0., 0.])
reflect_y[5, 6] = reflect_y[6, 5] = 1.0
active = mf.mo_coeff[:, 1:]
orbital_parity = []
for R in (reflect_x, reflect_y):
    assert np.allclose(R.T @ overlap @ R, overlap, atol=1e-10)
    p = np.diag(active.T @ overlap @ R @ active)
    assert np.allclose(abs(p), 1, atol=1e-6)
    orbital_parity.append(np.rint(p))
occ = np.array([[(s >> k) & 1 for k in range(norb)] for s in strings])
total_occ = (occ[:, None, :] + occ[None, :, :]).reshape(ndet, norb)
par_x, par_y = [np.prod(p ** total_occ, axis=1) for p in orbital_parity]
masks = {"A1": (par_x > 0) & (par_y > 0), "A2": (par_x < 0) & (par_y < 0),
         "B1": (par_x < 0) & (par_y > 0), "B2": (par_x > 0) & (par_y < 0)}
different = (par_x[:, None] != par_x) | (par_y[:, None] != par_y)
spatial_coupling = abs(H[different]).max()
assert spatial_coupling < 1e-6

flip_index = np.arange(ndet).reshape(ns, ns).T.ravel()
flip = unit[flip_index]
assert np.allclose(flip @ H, H @ flip, atol=1e-9)
assert np.allclose(D[flip_index], D, atol=1e-9)
# Parity of the spin exchange is (-1)^S for every total spin present
s2_val, s2_vec = np.linalg.eigh(S2)
spin = (np.sqrt(1 + 4 * np.maximum(s2_val, 0)) - 1) / 2
assert np.allclose(spin, np.rint(spin), atol=1e-6)
assert np.allclose(flip @ s2_vec, s2_vec * (-1.0) ** np.rint(spin), atol=1e-6)


def sector_basis(names, even_only=True):
    mask = np.any([masks[n] for n in names], axis=0)
    projector = np.diag(mask.astype(float))
    if even_only:
        projector = projector @ (unit + flip) / 2
    val, vec = np.linalg.eigh(projector)
    return vec[:, val > 0.5]


def outside(x, basis):
    """Norm of the part of x that lies outside the given sector."""
    return np.linalg.norm(x - basis @ (basis.T @ x))


def label(x):
    multiplicity = int(np.rint(np.sqrt(1 + 4 * max(x @ S2 @ x, 0))))
    irrep = max(masks, key=lambda n: np.sum(x[masks[n]] ** 2))
    return f"{multiplicity}-{irrep}"


def davidson(start, tol=1e-4, max_iter=100, sector=None, history=None,
             project=False):
    """Block Davidson without restart; as many roots as start vectors.

    history collects, per iteration, the new search vector with the largest
    share outside the sector; project confines all corrections to the sector.
    """
    k = start.shape[1]
    V = np.linalg.qr(start)[0]
    for iteration in range(1, max_iter + 1):
        theta, coef = np.linalg.eigh(V.T @ H @ V)
        theta, X = theta[:k], V @ coef[:, :k]
        R = H @ X - X * theta
        norms = np.linalg.norm(R, axis=0)
        if norms.max() < tol:
            return theta, X, norms.max(), iteration
        size = V.shape[1]
        record = []
        for j in np.where(norms >= tol)[0]:
            gap = D - theta[j]
            t = R[:, j] / np.where(abs(gap) < 0.1, 0.1, gap)
            if project:
                t = sector @ (sector.T @ t)
            t /= np.linalg.norm(t)
            for _ in range(2):
                t -= V @ (V.T @ t)
            length = np.linalg.norm(t)
            if length > 1e-6:
                t /= length
                t -= V @ (V.T @ t)
                t /= np.linalg.norm(t)
                V = np.column_stack([V, t])
                if history is not None:
                    record.append((outside(t, sector), norms[j],
                                   outside(R[:, j], sector)))
        assert V.shape[1] > size, "search space stopped growing"
        if history is not None:
            history.append((iteration,) + max(record))
    raise AssertionError("Davidson did not converge")


E, states = np.linalg.eigh(H)
E0 = E[0]
print(f"C-H bond {bond:.2f} angstrom, angle {angle:.0f} degrees")
print(f"determinants: {ndet}")
print(f"RHF total energy: {mf.e_tot * EV:.4f} eV")
print(f"lowest CI total energy: {E0 + e_core * EV:.4f} eV"
      f" = {E0 / EV + e_core:.6f} hartree")
print(f"largest H element between spatial sectors: {spatial_coupling:.1e} eV")
print("full diagonalization, energies above the lowest root:")
for i in range(8):
    print(f"  root {i + 1}: {label(states[:, i])} {E[i] - E0:.4f} eV")

# Four start blocks
closed = np.array([i * ns + i for i in range(ns)])
closed = closed[np.argsort(D[closed])]
b1_dets = np.where(masks["B1"])[0]
open_det = b1_dets[np.argmin(D[b1_dets])]
single = unit[open_det]
singlet = (single + flip @ single) / np.sqrt(2)
assert abs(singlet @ S2 @ singlet) < 1e-9
print(f"S^2 of the single open-shell determinant: {single @ S2 @ single:.3f}")
start_closed = unit[:, closed[:3]]
start_singlet = np.column_stack([unit[:, closed[:2]], singlet])
start_single = np.column_stack([unit[:, closed[:2]], single])
start_random = np.random.default_rng(7).normal(size=(ndet, 3))
a1_even = sector_basis(["A1"])
runs = [("closed-shell", start_closed, a1_even),
        ("with B1 singlet", start_singlet, sector_basis(["A1", "B1"])),
        ("with B1 determinant", start_single, None),
        ("random", start_random, None)]
print("Davidson, 3 roots, residual threshold 1e-4 eV, above lowest root:")
for name, start, basis in runs:
    theta, X, residual, steps = davidson(start)
    if basis is None:
        expected = E[:3]
    else:
        expected = np.linalg.eigvalsh(basis.T @ H @ basis)[:3]
        leak = outside(X, basis)
        assert leak < 1e-5
        assert theta[0] > E0 + 0.1
    assert np.allclose(theta, expected, atol=1e-5)
    found = ", ".join(f"{label(X[:, j])} {theta[j] - E0:.4f}" for j in range(3))
    print(f"  {name}: {found} eV")
    print(f"    iterations {steps}, largest residual {residual:.1e} eV")
    if basis is not None:
        print(f"    amplitude outside the start sector {leak:.1e}")

# Total spin and the preconditioner
D_average = np.zeros(ndet)
for pattern in np.unique(total_occ, axis=0):
    same = np.all(total_occ == pattern, axis=1)
    D_average[same] = D[same].mean()
quintets = s2_vec[:, np.rint(spin) == 2]
hf = unit[closed[0]]
theta_hf = hf @ H @ hf
residual_hf = H @ hf - theta_hf * hf


def reachable(diagonal):
    """Smallest space holding the HF determinant, closed under H and D."""
    V = hf[:, None]
    A = H - np.eye(ndet) * np.trace(H) / ndet
    d = diagonal - diagonal.mean()
    while True:
        W = np.hstack([A @ V, d[:, None] * V])
        for _ in range(2):
            W = W - V @ (V.T @ W)
        U, sing, _ = np.linalg.svd(W, full_matrices=False)
        new = U[:, sing > 1e-5]
        if new.shape[1] == 0:
            return V
        new = new - V @ (V.T @ new)
        V = np.hstack([V, np.linalg.qr(new)[0]])


a1 = np.where(masks["A1"])[0]
a1_s2 = np.linalg.eigvalsh(S2[np.ix_(a1, a1)])
n_singlet = int(np.sum(abs(a1_s2) < 1e-6))
n_quintet = int(np.sum(abs(a1_s2 - 6) < 1e-6))
print(f"A1 functions: {n_singlet} singlets, {n_quintet} quintets")
for name, diagonal, dimension in (("ordinary", D, n_singlet + n_quintet),
                                  ("averaged", D_average, n_singlet)):
    commutator = abs(diagonal[:, None] * S2 - S2 * diagonal).max()
    gap = diagonal - theta_hf
    t = residual_hf / np.where(abs(gap) < 0.1, 0.1, gap)
    weight = np.sum((quintets.T @ t) ** 2) / (t @ t)
    space = reachable(diagonal)
    assert space.shape[1] == dimension
    if name == "ordinary":
        assert commutator > 1e-2 and weight > 1e-8
    else:
        assert commutator < 1e-8 and weight < 1e-16
    print(f"{name} diagonal: largest element of [D,S^2] {commutator:.1e} eV")
    print(f"  quintet weight in first correction {weight:.1e}")
    print(f"  reachable dimension from HF {space.shape[1]}")

# A small admixture of the missing symmetry in the first start vector.
# None marks cases whose outcome is reported, not predicted.
print("closed-shell start plus eps times the B1 determinant:")
growth = []
for eps, tol, should_find in ((1e-2, 1e-4, True), (1e-6, 1e-4, True),
                              (1e-6, 1e-8, True), (1e-9, 1e-4, None),
                              (1e-12, 1e-4, None), (0.0, 1e-4, False)):
    start = start_closed.copy()
    start[:, 0] += eps * single
    history = []
    theta, X, residual, steps = davidson(start, tol, sector=a1_even,
                                         history=history)
    if should_find is not None:
        assert (abs(theta[0] - E0) < 1e-5) == should_find
    if eps == 1e-6 and tol == 1e-4:
        growth = history
    print(f"  eps {eps:.0e}, threshold {tol:.0e} eV: lowest {label(X[:, 0])}"
          f" at {theta[0] - E0:.4f} eV, {steps} iterations")

# The share outside the start sector starts tiny and becomes large
assert growth[0][1] < 1e-4
assert max(row[1] for row in growth) > 0.1
print("eps 1e-06, threshold 1e-04 eV, part outside the start sector:")
for iteration, share, norm, wrong in growth[::3]:
    print(f"  iteration {iteration}: residual {norm:.1e} eV, outside part"
          f" {wrong:.1e} eV, share in new vector {share:.1e}")

# Control: same start, but no correction may leave the start sector
start = start_closed.copy()
start[:, 0] += 1e-6 * single
theta, X, residual, steps = davidson(start, sector=a1_even, project=True)
assert theta[0] > E0 + 0.1
print(f"same start, projected corrections: lowest {label(X[:, 0])}"
      f" at {theta[0] - E0:.4f} eV, {steps} iterations")

print("all good")
```

Output:

```
C-H bond 1.10 angstrom, angle 120 degrees
determinants: 400
RHF total energy: -1043.8102 eV
lowest CI total energy: -1046.9291 eV = -38.473935 hartree
largest H element between spatial sectors: 4.9e-14 eV
full diagonalization, energies above the lowest root:
  root 1: 3-B1 0.0000 eV
  root 2: 1-A1 1.5199 eV
  root 3: 1-B1 2.9002 eV
  root 4: 1-A1 5.8428 eV
  root 5: 3-A2 9.2546 eV
  root 6: 1-A2 9.8985 eV
  root 7: 3-B2 10.5619 eV
  root 8: 1-B2 12.0516 eV
S^2 of the single open-shell determinant: 1.000
Davidson, 3 roots, residual threshold 1e-4 eV, above lowest root:
  closed-shell: 1-A1 1.5199, 1-A1 5.8428, 1-A1 14.9914 eV
    iterations 13, largest residual 7.7e-05 eV
    amplitude outside the start sector 4.4e-11
  with B1 singlet: 1-A1 1.5199, 1-B1 2.9002, 1-A1 5.8428 eV
    iterations 9, largest residual 4.6e-05 eV
    amplitude outside the start sector 2.0e-09
  with B1 determinant: 3-B1 0.0000, 1-A1 1.5199, 1-B1 2.9002 eV
    iterations 10, largest residual 8.8e-05 eV
  random: 3-B1 0.0000, 1-A1 1.5199, 1-B1 2.9002 eV
    iterations 42, largest residual 3.2e-05 eV
A1 functions: 56 singlets, 6 quintets
ordinary diagonal: largest element of [D,S^2] 6.0e+00 eV
  quintet weight in first correction 1.7e-05
  reachable dimension from HF 62
averaged diagonal: largest element of [D,S^2] 0.0e+00 eV
  quintet weight in first correction 4.7e-32
  reachable dimension from HF 56
closed-shell start plus eps times the B1 determinant:
  eps 1e-02, threshold 1e-04 eV: lowest 3-B1 at 0.0000 eV, 12 iterations
  eps 1e-06, threshold 1e-04 eV: lowest 3-B1 at 0.0000 eV, 15 iterations
  eps 1e-06, threshold 1e-08 eV: lowest 3-B1 at 0.0000 eV, 21 iterations
  eps 1e-09, threshold 1e-04 eV: lowest 1-A1 at 1.5199 eV, 14 iterations
  eps 1e-12, threshold 1e-04 eV: lowest 1-A1 at 1.5199 eV, 13 iterations
  eps 0e+00, threshold 1e-04 eV: lowest 1-A1 at 1.5199 eV, 13 iterations
eps 1e-06, threshold 1e-04 eV, part outside the start sector:
  iteration 1: residual 7.1e+00 eV, outside part 6.9e-06 eV, share in new vector 8.3e-05
  iteration 4: residual 1.1e-01 eV, outside part 5.3e-05 eV, share in new vector 6.7e-02
  iteration 7: residual 1.1e+01 eV, outside part 9.8e+00 eV, share in new vector 9.9e-01
  iteration 10: residual 2.2e-01 eV, outside part 1.8e-01 eV, share in new vector 8.1e-01
  iteration 13: residual 1.4e-03 eV, outside part 1.3e-03 eV, share in new vector 9.4e-01
same start, projected corrections: lowest 1-A1 at 1.5199 eV, 13 iterations
all good
```
